# Mean thickness and growth rate of hemispherical islands from random nuclei: test program

```python
# Result under test: equal hemispheres of radius r on Poisson nuclei of
# density N have mean thickness h = r - D(x)/sqrt(pi N), x = r sqrt(pi N),
# where D is the Dawson function. The slope dh/dr = 2 x D(x) has one maximum,
# near 1.285, and tends to 1 from above for a closed film.
# Scaled lengths below are lengths multiplied by sqrt(pi N), so N = 1/pi.
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.spatial import cKDTree
from scipy.special import dawsn

rng = np.random.default_rng(2718)


def thickness(x):
    return x - dawsn(x)


def slope(x):
    return 2 * x * dawsn(x)


def thickness_by_layers(x):
    return quad(lambda z: -np.expm1(z * z - x * x), 0, x,
                epsabs=1e-12, epsrel=1e-12)[0]


# Analytic steps against quadrature and finite differences
for x in (0.2, 0.9, 1.5, 3.0, 5.0):
    assert abs(thickness_by_layers(x) - thickness(x)) < 1e-9
    step = 1e-3
    numeric = (thickness_by_layers(x + step)
               - thickness_by_layers(x - step)) / (2 * step)
    assert abs(numeric - slope(x)) < 1e-5
    area = 2 * x * x * quad(lambda t: np.exp(-x * x * (1 - t * t)), 0, 1)[0]
    assert abs(area - slope(x)) < 1e-7
    balance = quad(lambda s: slope(s) - 1, 0, x)[0]
    assert abs(balance + dawsn(x)) < 1e-8

peak = minimize_scalar(lambda x: -slope(x), bounds=(0.5, 4),
                       method="bounded", options={"xatol": 1e-10})
x_peak, peak_slope = peak.x, -peak.fun
assert abs(peak_slope - 1.285) < 5e-4
assert abs(peak_slope - 1 - 1 / (2 * x_peak**2 - 1)) < 1e-6
step = 1e-3
curvature = (slope(x_peak + step) - 2 * slope(x_peak)
             + slope(x_peak - step)) / step**2
assert abs(curvature + 4 / (2 * x_peak**2 - 1)) < 1e-4
scan = slope(np.linspace(0.01, 30, 3000))
rising = np.diff(scan) > 0
assert np.count_nonzero(rising[1:] != rising[:-1]) == 1
x_cross = brentq(lambda x: slope(x) - 1, 0.3, 1.4)
deficit = minimize_scalar(lambda x: thickness_by_layers(x) - x,
                          bounds=(0.3, 2), method="bounded")
assert abs(deficit.x - x_cross) < 1e-4
assert abs(thickness_by_layers(0.05) / (2 * 0.05**3 / 3) - 1) < 2e-3
assert abs((slope(20.0) - 1) * 2 * 20.0**2 - 1) < 0.01
assert abs((20.0 - thickness(20.0)) * 2 * 20.0 - 1) < 0.01

# Random nuclei: height map, its slope, and unburied hemisphere area
box, runs, half_step = 300.0, 8, 0.05
radii = np.array([0.5, 0.924, 1.5, 2.2])
sim_h, sim_slope, sim_area = np.zeros(4), np.zeros(4), np.zeros(4)
neighbour_distances = []


def mean_height(r, distance):
    return np.mean(np.sqrt(np.maximum(r * r - distance**2, 0)))


for run in range(runs):
    count = rng.poisson(box**2 / np.pi)
    nuclei = rng.random((count, 2)) * box
    tree = cKDTree(nuclei, boxsize=box)
    nearest = tree.query(rng.random((100000, 2)) * box)[0]
    neighbour_distances.append(tree.query(nuclei, k=2)[0][:, 1])
    for i, r in enumerate(radii):
        sim_h[i] += mean_height(r, nearest) / runs
        sim_slope[i] += (mean_height(r + half_step, nearest)
                         - mean_height(r - half_step, nearest)) \
            / (2 * half_step * runs)
        # A uniform height gives a uniform point on a hemisphere.
        z = r * rng.random(count)
        angle = 2 * np.pi * rng.random(count)
        reach = np.sqrt(r * r - z * z)
        shift = np.column_stack((np.cos(angle), np.sin(angle)))
        other = tree.query(nuclei + reach[:, None] * shift)[0]
        exposed = np.count_nonzero(other > reach - 1e-9)
        sim_area[i] += 2 * np.pi * r * r * exposed / box**2 / runs
# Tolerances are about four or more standard errors of the sampling.
assert np.all(abs(sim_h - thickness(radii)) < 0.012)
assert np.all(abs(sim_slope - slope(radii)) < 0.015)
assert np.all(abs(sim_area - slope(radii)) < 0.03)
x_half_touch = np.sqrt(np.log(2)) / 2
touching = np.mean(np.concatenate(neighbour_distances) < 2 * x_half_touch)
assert abs(touching - 0.5) < 0.01

# Worked example: rough values in the regime of platinum on an oxide
density_cm2 = 1e12
growth_nm = 0.05
length_nm = 1 / np.sqrt(np.pi * density_cm2 * 1e-14)

# Gradual nucleation: activation times exponentially distributed
nodes, weights = np.polynomial.legendre.leggauss(60)
nodes, weights = (nodes + 1) / 2, weights / 2


def gradual_thickness(x, delay):
    z = x * nodes[:, None]
    u = (x - z) * nodes[None, :]
    birth = np.exp(-u / delay) / delay
    exponent = ((x - z) * birth * ((x - u)**2 - z * z)) @ weights
    return x * np.dot(weights, -np.expm1(-exponent))


def gradual_slope(x, delay):
    e = 1e-3
    return (gradual_thickness(x + e, delay)
            - gradual_thickness(x - e, delay)) / (2 * e)


gradual_results = []
for delay_cycles in (50, 200):
    delay = delay_cycles * growth_nm / length_nm
    small_box, repeats, x_test, simulated = 60.0, 20, 2.0, 0.0
    for run in range(repeats):
        count = rng.poisson(small_box**2 / np.pi)
        nuclei = rng.random((count, 2)) * small_box
        island = np.maximum(x_test - rng.exponential(delay, count), 0)
        probes = rng.random((2000, 2)) * small_box
        dist2 = np.zeros((2000, count))
        for axis in (0, 1):
            gap = abs(probes[:, axis, None] - nuclei[None, :, axis])
            dist2 += np.minimum(gap, small_box - gap)**2
        top2 = np.max(island[None, :]**2 - dist2, axis=1)
        simulated += np.mean(np.sqrt(np.maximum(top2, 0))) / repeats
    assert abs(simulated - gradual_thickness(x_test, delay)) < 0.04
    best = minimize_scalar(lambda x: -gradual_slope(x, delay),
                           bounds=(0.5, 8), method="bounded")
    gradual_results.append((delay_cycles, -best.fun,
                            best.x * length_nm / growth_nm))

# Ordered reference: hexagonal lattice with unit spacing
grid = (np.arange(600) + 0.5) / 600
u, v = np.meshgrid(grid, grid)
lattice_distance = np.full(u.shape, np.inf)
for i in (0, 1):
    for j in (0, 1):
        dx, dy = u - i + (v - j) / 2, (v - j) * np.sqrt(3) / 2
        lattice_distance = np.minimum(lattice_distance, np.hypot(dx, dy))
lattice_radii = np.linspace(0.3, 0.9, 61)
lattice_slopes = np.array([
    (mean_height(r + 0.005, lattice_distance)
     - mean_height(r - 0.005, lattice_distance)) / 0.01
    for r in lattice_radii])
hex_peak = np.pi / np.sqrt(3)
# The finite step rounds the cusp by slightly more than 0.01.
assert abs(lattice_slopes.max() - hex_peak) < 0.03
assert abs(lattice_radii[lattice_slopes.argmax()] - 0.5) < 0.011
hex_spacing_nm = np.sqrt(2 / (np.sqrt(3) * density_cm2 * 1e-14))

# Full rounding of an equal touching pair at fixed volume
merged_radius = 2 ** (1 / 3)
pair_area_ratio = merged_radius**2 / 2
ligand_nm, start_nm = 0.3, 0.5
r_peak = x_peak * length_nm
r_cross = x_cross * length_nm
h_peak = thickness(x_peak) * length_nm
crowding = (1 + ligand_nm / r_peak)**2
apparent_delay = (r_peak - h_peak / peak_slope) / growth_nm

print("Universal results (scaled radius x, dimensionless)")
print(f"peak: x = {x_peak:.4f}, dh/dr = {peak_slope:.4f}")
print(f"peak: D = {dawsn(x_peak):.4f}, scaled h = {thickness(x_peak):.4f}")
print(f"second derivative of slope at peak = {curvature:.4f}")
print(f"slope = 1 at x = {x_cross:.4f}, D there = {dawsn(x_cross):.4f}")
print("Simulation: x, h sim, h formula, slope sim, area sim, 2xD")
for i, x in enumerate(radii):
    print(f"{x:.3f} {sim_h[i]:.4f} {thickness(x):.4f} "
          f"{sim_slope[i]:.3f} {sim_area[i]:.3f} {slope(x):.4f}")
print("Example inputs (rough, platinum on oxide)")
print(f"nucleus density = {density_cm2:.1e} cm^-2")
print(f"radius gain = {growth_nm:.3f} nm/cycle")
print(f"length 1/sqrt(pi N) = {length_nm:.3f} nm")
print(f"peak radius = {r_peak:.2f} nm, cycle {r_peak / growth_nm:.0f}")
print(f"peak mean thickness = {h_peak:.2f} nm")
print(f"peak growth = {peak_slope * growth_nm:.4f} nm/cycle")
print(f"substrate coverage at peak = {1 - np.exp(-x_peak**2):.3f}")
print(f"slope 1: radius {r_cross:.2f} nm, cycle {r_cross / growth_nm:.0f}")
print(f"coverage at slope 1 = {1 - np.exp(-x_cross**2):.3f}")
print(f"largest deficit r-h = {dawsn(x_cross) * length_nm:.2f} nm")
print(f"apparent delay from peak tangent = {apparent_delay:.0f} cycles")
print("Table: cycle, r (nm), h (nm), dh/dr, coverage")
for cycle in (40, 80, 120, 170, 250, 400, 1000):
    r = cycle * growth_nm
    x = r / length_nm
    print(f"{cycle:4d} {r:5.1f} {thickness(x) * length_nm:7.3f} "
          f"{slope(x):.4f} {1 - np.exp(-x * x):.4f}")
print("Neglected effects")
for delay_cycles, height, cycle in gradual_results:
    print(f"activation time {delay_cycles} cycles: peak {height:.3f} "
          f"at cycle {cycle:.0f}")
print(f"hexagonal nuclei: peak {hex_peak:.3f} "
      f"at r = {hex_spacing_nm / 2:.2f} nm")
print(f"area ratio after full pair merging = {pair_area_ratio:.3f}")
print(f"half of islands touch at r = {x_half_touch * length_nm:.2f} nm, "
      f"cycle {x_half_touch * length_nm / growth_nm:.0f}")
print(f"ligand shell = {ligand_nm:.1f} nm, isolated-island factor at peak radius = {crowding:.3f}")
print(f"starting radius {start_nm:.1f} nm: peak earlier by "
      f"{start_nm / growth_nm:.0f} cycles")
print("no test failed")
```

It prints:

```
Universal results (scaled radius x, dimensionless)
peak: x = 1.5020, dh/dr = 1.2847
peak: D = 0.4277, scaled h = 1.0743
second derivative of slope at peak = -1.1390
slope = 1 at x = 0.9241, D there = 0.5410
Simulation: x, h sim, h formula, slope sim, area sim, 2xD
0.500 0.0755 0.0756 0.425 0.424 0.4244
0.924 0.3833 0.3830 1.000 1.000 0.9998
1.500 1.0722 1.0718 1.286 1.280 1.2847
2.200 1.9359 1.9355 1.163 1.160 1.1638
Example inputs (rough, platinum on oxide)
nucleus density = 1.0e+12 cm^-2
radius gain = 0.050 nm/cycle
length 1/sqrt(pi N) = 5.642 nm
peak radius = 8.47 nm, cycle 169
peak mean thickness = 6.06 nm
peak growth = 0.0642 nm/cycle
substrate coverage at peak = 0.895
slope 1: radius 5.21 nm, cycle 104
coverage at slope 1 = 0.574
largest deficit r-h = 3.05 nm
apparent delay from peak tangent = 75 cycles
Table: cycle, r (nm), h (nm), dh/dr, coverage
  40   2.0   0.159 0.2313 0.1181
  80   4.0   1.106 0.7274 0.3951
 120   6.0   3.001 1.1304 0.6773
 170   8.5   6.094 1.2847 0.8967
 250  12.5  11.022 1.1609 0.9926
 400  20.0  19.168 1.0459 1.0000
1000  50.0  49.680 1.0065 1.0000
Neglected effects
activation time 50 cycles: peak 1.304 at cycle 214
activation time 200 cycles: peak 1.319 at cycle 292
hexagonal nuclei: peak 1.814 at r = 5.37 nm
area ratio after full pair merging = 0.794
half of islands touch at r = 2.35 nm, cycle 47
ligand shell = 0.3 nm, isolated-island factor at peak radius = 1.072
starting radius 0.5 nm: peak earlier by 10 cycles
no test failed
```
